# Relaxation times of a slab with a heated and an isothermal face: verification in Python

```python
# Result under test: a slab with prescribed heat flux on the face x = 0 and a
# fixed temperature on the face x = L has relaxation times
#     tau_n = 4 L^2 / (pi^2 alpha m^2),  m = 1, 3, 5, ...
# L thickness, A area, k conductivity, c heat capacity per volume,
# alpha = k/c diffusivity, P heating power, q = P/A flux,
# R = L/(k A) thermal resistance, C = c A L heat capacity of the slab.
# Temperatures are rises above the cold face. All quantities are in SI units.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq

L, A, k, c, P = 0.5e-3, 1.0e-4, 100.0, 2.0e6, 100.0
alpha, q = k / c, P / A
R, C = L / (k * A), c * A * L
final_rise = P * R
odd = np.array([1, 3, 5, 7])
tau = 4 * L**2 / (np.pi**2 * alpha * odd**2)


def series_rise(x, t, terms=400):
    """Rise at positions x and time t after the heating is switched on."""
    m = 2 * np.arange(1, terms + 1) - 1
    weight = 8 * q * L / (k * np.pi**2 * m**2)
    decay = np.exp(-t * np.pi**2 * alpha * m**2 / (4 * L**2))
    modes = np.cos(np.outer(np.atleast_1d(x), m) * np.pi / (2 * L))
    return q * (L - np.atleast_1d(x)) / k - modes @ (weight * decay)


# Relaxation times from the discretized heat balance, flux-heated face.
# The first node owns half a cell, hence the sqrt(2) after symmetrization.
cells = 400
h = L / cells
off = -np.ones(cells - 1)
off[0] = -np.sqrt(2)
rates = eigh_tridiagonal(2 * np.ones(cells), off, eigvals_only=True,
                         select='i', select_range=(0, 3)) * alpha / h**2
tau_grid = 1 / rates
assert np.allclose(tau_grid, tau, rtol=2e-4)

# Same slab with both faces at prescribed temperatures.
rates_fixed = eigh_tridiagonal(2 * np.ones(cells - 1), -np.ones(cells - 2),
                               eigvals_only=True, select='i',
                               select_range=(0, 3)) * alpha / h**2
tau_fixed = L**2 / (np.pi**2 * alpha * np.arange(1, 5)**2)
assert np.allclose(1 / rates_fixed, tau_fixed, rtol=2e-4)

# Mode overlaps and expansion coefficients by quadrature in y = x/L.
overlap = np.array([[quad(lambda y: np.cos(a * np.pi * y / 2)
                          * np.cos(b * np.pi * y / 2), 0, 1)[0]
                     for b in odd] for a in odd])
assert np.allclose(overlap, 0.5 * np.eye(4), atol=1e-10)
R_quad = np.array([2 * R * quad(lambda y: (1 - y) * np.cos(m * np.pi * y / 2),
                               0, 1)[0] for m in odd])
R_foster = 8 * R / (np.pi**2 * odd**2)
assert np.allclose(R_quad, R_foster, rtol=1e-9)

# Equal Foster capacitances: grid times divided by quadrature resistances.
C_foster = tau_grid / R_quad
assert np.allclose(C_foster, C / 2, rtol=2e-4)

# The Foster resistances add up to R, so the rise starts from zero.
# The omitted tail of the sum is about 1e-6 of R.
many_odd = 2 * np.arange(1, 200001) - 1.0
R_sum = np.sum(8 * R / (np.pi**2 * many_odd**2))
assert abs(R_sum / R - 1) < 2e-6

# Direct time evolution from the heat balance of each cell.
nodes = 200
dx = L / nodes
x_nodes = dx * np.arange(nodes)
evolution = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
             + np.diag(np.ones(nodes - 1), -1))
evolution[0, 1] = 2
evolution *= alpha / dx**2
source = np.zeros(nodes)
source[0] = q / (c * dx / 2)
steady = np.linalg.solve(evolution, -source)
assert np.allclose(steady, q * (L - x_nodes) / k, atol=1e-8)


def grid_rise(t):
    return steady - expm(evolution * t) @ steady


times = np.array([0.1e-3, 0.5e-3, 1e-3, 2e-3, 5e-3, 10e-3])
table = []
for t in times:
    direct = grid_rise(t)
    analytic = series_rise(x_nodes, t)
    # Second-order grid error is below about 1e-4 K at these times.
    assert np.max(np.abs(direct - analytic)) < 2e-4
    one_mode = final_rise * (1 - 8 / np.pi**2 * np.exp(-t / tau[0]))
    root_law = 2 * q * np.sqrt(t / (np.pi * k * c))
    table.append((t, analytic[0], direct[0], one_mode, root_law))

# Early square-root law and late one-mode law against the direct evolution.
assert abs(table[0][4] - table[0][2]) < 2e-4
assert abs(table[0][3] - table[0][2]) > 0.1
assert abs(table[3][3] - table[3][2]) < 2e-4
assert abs(table[4][4] - table[4][2]) > 0.1

# The early rise does not depend on thickness: doubled slab, same flux.
# Doubling the node spacing at fixed node count doubles the thickness.
thick_evolution = evolution / 4
thick_steady = 2 * steady
thick_rise = (thick_steady
              - expm(thick_evolution * times[0]) @ thick_steady)[0]
assert abs(thick_rise - table[0][2]) < 5e-4

# Time to reach 90 percent of the final rise.
t90 = brentq(lambda t: series_rise(0.0, t)[0] - 0.9 * final_rise, 1e-4, 0.02)
t90_one_mode = tau[0] * np.log(80 / np.pi**2)
assert abs(grid_rise(t90)[0] - 0.9 * final_rise) < 2e-4
assert abs(t90_one_mode / t90 - 1) < 1e-6

# Unheated slab with uniform initial temperature: final decay time.
uniform = np.ones(nodes)
later = [(expm(evolution * s * tau[0]) @ uniform)[0] for s in (2.0, 3.0)]
tau_cooling = tau[0] / np.log(later[0] / later[1])
assert abs(tau_cooling / tau[0] - 1) < 1e-4

print(f"thickness L = {L*1e3:.3f} mm")
print(f"area A = {A*1e4:.3f} cm^2")
print(f"conductivity k = {k:.1f} W/(m K)")
print(f"heat capacity per volume c = {c:.3e} J/(m^3 K)")
print(f"power P = {P:.1f} W")
print(f"flux q = {q:.3e} W/m^2")
print(f"diffusivity alpha = {alpha:.3e} m^2/s")
print(f"slab resistance R = {R:.5f} K/W")
print(f"slab heat capacity C = {C:.5f} J/K")
print(f"product R C = {R*C*1e3:.4f} ms")
print(f"final rise of heated face = {final_rise:.4f} K")
for i, m in enumerate(odd):
    print(f"m={m}: tau formula {tau[i]*1e3:.5f} ms,"
          f" grid {tau_grid[i]*1e3:.5f} ms")
for i, m in enumerate(odd):
    print(f"m={m}: Foster R {R_foster[i]*1e3:.4f} mK/W,"
          f" C {C_foster[i]:.5f} J/K")
print(f"first-mode weight 8/pi^2 = {8/np.pi**2:.5f} (no unit)")
print(f"tau_1/(R C) = {tau[0]/(R*C):.5f} (no unit)")
print(f"slowest time, both faces fixed = {tau_fixed[0]*1e3:.5f} ms")
print(f"sum of 200000 Foster R / R = {R_sum/R:.7f} (no unit)")
print("heated-face rise in K:")
print("t/ms  series  grid  first mode  square-root law")
for t, full, direct, one, root in table:
    print(f"{t*1e3:5.1f} {full:9.4f} {direct:9.4f} {one:9.4f} {root:9.4f}")
print(f"early rise at 0.1 ms, doubled thickness = {thick_rise:.4f} K")
print(f"time to 90 percent, series = {t90*1e3:.4f} ms")
print(f"time to 90 percent, first mode = {t90_one_mode*1e3:.4f} ms")
print(f"final decay time, unheated slab = {tau_cooling*1e3:.5f} ms")
print("done: every assertion held")
```

It prints:

```
thickness L = 0.500 mm
area A = 1.000 cm^2
conductivity k = 100.0 W/(m K)
heat capacity per volume c = 2.000e+06 J/(m^3 K)
power P = 100.0 W
flux q = 1.000e+06 W/m^2
diffusivity alpha = 5.000e-05 m^2/s
slab resistance R = 0.05000 K/W
slab heat capacity C = 0.10000 J/K
product R C = 5.0000 ms
final rise of heated face = 5.0000 K
m=1: tau formula 2.02642 ms, grid 2.02643 ms
m=3: tau formula 0.22516 ms, grid 0.22516 ms
m=5: tau formula 0.08106 ms, grid 0.08106 ms
m=7: tau formula 0.04136 ms, grid 0.04136 ms
m=1: Foster R 40.5285 mK/W, C 0.05000 J/K
m=3: Foster R 4.5032 mK/W, C 0.05000 J/K
m=5: Foster R 1.6211 mK/W, C 0.05000 J/K
m=7: Foster R 0.8271 mK/W, C 0.05000 J/K
first-mode weight 8/pi^2 = 0.81057 (no unit)
tau_1/(R C) = 0.40528 (no unit)
slowest time, both faces fixed = 0.50661 ms
sum of 200000 Foster R / R = 0.9999990 (no unit)
heated-face rise in K:
t/ms  series  grid  first mode  square-root law
  0.1    0.7979    0.7978    1.1423    0.7979
  0.5    1.7841    1.7841    1.8333    1.7841
  1.0    2.5204    2.5204    2.5257    2.5231
  2.0    3.4894    3.4894    3.4895    3.5682
  5.0    4.6563    4.6563    4.6563    5.6419
 10.0    4.9709    4.9709    4.9709    7.9788
early rise at 0.1 ms, doubled thickness = 0.7976 K
time to 90 percent, series = 4.2404 ms
time to 90 percent, first mode = 4.2404 ms
final decay time, unheated slab = 2.02643 ms
done: every assertion held
```
